# Complex-Step Dipoles and Polarizabilities in Complex-Symmetric Hartree–Fock Theory: verification in Python

```python
"""Complex-step electric response in a complex-symmetric Hartree-Fock code.

Result under test: for a purely imaginary field F = i*h,
    -Im E(ih)/h  = mu    - beta *h^2/6 + ...
     Im mu(ih)/h = alpha - gamma*h^2/6 + ...
provided densities are built with transposes, never with adjoints.
E: energy, mu: dipole, alpha: polarizability, beta, gamma: next responses,
all defined by E(F) = E0 - mu F - alpha F^2/2 - beta F^3/6 - gamma F^4/24.
Model: four electrons in one dimension, soft-Coulomb forces, sinc basis.
Atomic units throughout; the electronic field term is +F*x.
"""
import numpy as np
from scipy import constants as const

# ----- model -----
n_points, spacing, n_occ = 61, 0.4, 2
x = spacing * (np.arange(n_points) - n_points // 2)
charges = np.array([3.0, 1.0])
positions = np.array([-1.5, 1.5])
softening = 1.0
nuclear_dipole = float(charges @ positions)

index_gap = np.subtract.outer(np.arange(n_points), np.arange(n_points))
safe_gap = np.where(index_gap == 0, 1, index_gap)
sign = np.where(index_gap % 2 == 0, 1.0, -1.0)
kinetic = np.where(index_gap == 0, np.pi**2 / 6, sign / safe_gap**2) / spacing**2
repulsion = 1 / np.sqrt(np.subtract.outer(x, x)**2 + softening**2)
attraction = -sum(z / np.sqrt((x - p)**2 + softening**2)
                  for z, p in zip(charges, positions))
core = kinetic + np.diag(attraction)
x_matrix = np.diag(x)


def two_electron(density, conj_exchange=False):
    """Coulomb minus half exchange; optionally with a faulty conjugate."""
    exchange_density = density.conj() if conj_exchange else density
    return np.diag(repulsion @ np.diag(density)) - 0.5 * repulsion * exchange_density


def occupied_density(fock, conj_density=False):
    """Density of the lowest invariant subspace of a complex Fock matrix.

    The real part is diagonalized; the rest is a Riccati equation for the
    virtual-occupied amplitudes, solved by sweeps in complex arithmetic.
    """
    levels, vectors = np.linalg.eigh(fock.real)
    m = vectors.T @ fock @ vectors
    oo, ov = m[:n_occ, :n_occ], m[:n_occ, n_occ:]
    vo, vv = m[n_occ:, :n_occ], m[n_occ:, n_occ:]
    gaps = levels[n_occ:, None] - levels[None, :n_occ]
    amp = np.zeros_like(vo)
    for _ in range(30):
        amp = amp - (vo + vv @ amp - amp @ (oo + ov @ amp)) / gaps
    y = vectors[:, :n_occ] + vectors[:, n_occ:] @ amp
    y_left = y.conj().T if conj_density else y.T
    return 2 * y @ np.linalg.solve(y_left @ y, y_left)


def scf(field, start, conj_density=False, conj_exchange=False,
        mix=0.5, imag_aware=True):
    """Return energy, dipole, density, Fock matrix and number of cycles."""
    field = complex(field)
    step = abs(field.imag) or 1.0
    one_body = core + field * x_matrix
    density = start.astype(complex)
    for cycle in range(1, 3001):
        fock = one_body + two_electron(density, conj_exchange)
        new = occupied_density(fock, conj_density)
        change = new - density
        if imag_aware:
            done = (np.abs(change.real).max() < 1e-12
                    and np.abs(change.imag).max() < 1e-11 * step)
        else:
            done = np.abs(change).max() < 1e-8
        if done:
            break
        density = density + mix * change
    else:
        raise RuntimeError("self-consistency not reached")
    g = two_electron(new, conj_exchange)
    energy = (np.sum(new * one_body) + 0.5 * np.sum(new * g.T)
              - field * nuclear_dipole)
    dipole = nuclear_dipole - np.sum(np.diag(new) * x)
    return energy, dipole, new, one_body + g, cycle


# ----- field-free solution -----
e0, mu0, d0, fock0, cycles0 = scf(0.0, np.zeros((n_points, n_points)))
e0, mu0, d0 = e0.real, mu0.real, d0.real
levels, orbitals = np.linalg.eigh(fock0.real)
gap = levels[n_occ] - levels[n_occ - 1]
assert gap > 0.05
assert abs(np.trace(d0) - 2 * n_occ) < 1e-10

# ----- independent reference: coupled linear response -----
occ, vir = orbitals[:, :n_occ], orbitals[:, n_occ:]
n_vir = vir.shape[1]
size = n_vir * n_occ
pair_vo = np.einsum('pa,pi->pai', vir, occ).reshape(n_points, size)
pair_vv = np.einsum('pa,pb->pab', vir, vir).reshape(n_points, -1)
pair_oo = np.einsum('pi,pj->pij', occ, occ).reshape(n_points, -1)
coulomb = pair_vo.T @ repulsion @ pair_vo
ex_direct = (pair_vv.T @ repulsion @ pair_oo).reshape(n_vir, n_vir, n_occ, n_occ)
ex_direct = ex_direct.transpose(0, 2, 1, 3).reshape(size, size)
ex_cross = coulomb.reshape(n_vir, n_occ, n_vir, n_occ)
ex_cross = ex_cross.transpose(0, 3, 2, 1).reshape(size, size)
delta = (levels[n_occ:, None] - levels[None, :n_occ]).ravel()
x_vo = pair_vo.T @ x


def response_alpha(exchange_sign):
    hessian = np.diag(delta) + 4 * coulomb - exchange_sign * (ex_direct + ex_cross)
    return 4 * x_vo @ np.linalg.solve(hessian, x_vo), np.linalg.eigvalsh(hessian)[0]


alpha_ref, lowest_hessian = response_alpha(+1)
alpha_flipped, _ = response_alpha(-1)
alpha_uncoupled = 4 * np.sum(x_vo**2 / delta)
assert lowest_hessian > 0

# ----- complex step at a tiny imaginary field -----
tiny = 1e-20
e_c, mu_c, d_c, fock_c, cycles_c = scf(1j * tiny, d0)
mu_step = -e_c.imag / tiny
alpha_step = mu_c.imag / tiny
assert abs(mu_step - mu0) < 1e-8
assert abs(alpha_step / alpha_ref - 1) < 1e-8
assert np.abs((d_c - d_c.T).imag).max() < 1e-9 * tiny

# ----- error against step size -----
table = []
for s in (1e-2, 1e-3, 1e-4, 1e-6, 1e-8):
    e_i, mu_i = scf(1j * s, d0)[:2]
    e_p, mu_p = scf(s, d0)[:2]
    e_m, mu_m = scf(-s, d0)[:2]
    estimates = np.array([mu_i.imag / s,
                          (mu_p - mu_m).real / (2 * s),
                          -((e_p - e0) + (e_m - e0)).real / s**2,
                          2 * (e_i.real - e0) / s**2])
    table.append((s, np.abs(estimates - alpha_ref)))
errors = {s: err for s, err in table}
assert errors[1e-3][1] < 1e-3 * alpha_ref
assert errors[1e-3][2] < 1e-3 * alpha_ref
assert errors[1e-3][3] < 1e-3 * alpha_ref
assert max(errors[1e-6][0], errors[1e-8][0]) < 1e-8 * alpha_ref
assert errors[1e-8][2] > 1e-3 * alpha_ref
assert errors[1e-8][3] > 1e-3 * alpha_ref
extreme = 1e-100
alpha_extreme = scf(1j * extreme, d0)[1].imag / extreme
assert abs(alpha_extreme / alpha_ref - 1) < 1e-8

# ----- truncation terms, against responses at real base fields -----
base = 2e-3
e_plus, mu_plus = scf(base + 1j * tiny, d0)[:2]
e_minus, mu_minus = scf(-base + 1j * tiny, d0)[:2]
assert abs(-e_plus.imag / tiny - mu_plus.real) < 1e-8
alpha_plus, alpha_minus = mu_plus.imag / tiny, mu_minus.imag / tiny
beta = (alpha_plus - alpha_minus) / (2 * base)
gamma = (alpha_plus + alpha_minus - 2 * alpha_step) / base**2
e_h, mu_h = scf(1j * base, d0)[:2]
beta_trunc = 6 * (mu0 + e_h.imag / base) / base**2
gamma_trunc = 6 * (alpha_step - mu_h.imag / base) / base**2
# two per cent allows for the next even power of the field in each estimate
assert abs(beta_trunc - beta) < 0.02 * abs(beta)
assert abs(gamma_trunc - gamma) < 0.02 * abs(gamma)

# ----- premature convergence -----
mu_early, cycles_early = scf(1j * tiny, d0, imag_aware=False)[1::3]
alpha_early = mu_early.imag / tiny
assert cycles_early == 1
assert abs(alpha_early / alpha_uncoupled - 1) < 1e-8
assert abs(alpha_early / alpha_ref - 1) > 1e-3

# ----- conjugation faults -----
e_dag, mu_dag = scf(1j * tiny, d0, conj_density=True)[:2]
mu_dagger, alpha_dagger = -e_dag.imag / tiny, mu_dag.imag / tiny
assert abs(mu_dagger - mu0) < 1e-8
assert abs(alpha_dagger) < 1e-8
mu_kx = scf(1j * tiny, d0, conj_exchange=True, mix=0.25)[1]
alpha_kx = mu_kx.imag / tiny
assert abs(alpha_kx / alpha_flipped - 1) < 1e-8
assert abs(alpha_kx / alpha_ref - 1) > 1e-3
alpha_vdot = (nuclear_dipole - np.vdot(np.diag(d_c), x)).imag / tiny
assert abs(alpha_vdot / alpha_ref + 1) < 1e-8

# a Hermitian eigensolver does not see an imaginary diagonal
trial = 1e-2
core_level = np.linalg.eigvalsh(core)[0]
core_field = core + 1j * trial * x_matrix
shift_hermitian = np.linalg.eigvalsh(core_field)[0] - core_level
general = np.linalg.eigvals(core_field)
shift_general = general[np.argmin(general.real)] - core_level
assert abs(shift_hermitian) < 1e-10
assert abs(shift_general) > 1e-4


# ----- one further cycle, with a general library eigensolver -----
def library_alpha(fock, step):
    values, vectors = np.linalg.eig(fock)
    c = vectors[:, np.argsort(values.real)[:n_occ]]
    c = c / np.sqrt(np.sum(c * c, axis=0))
    return -2 * np.sum(np.sum(c * c, axis=1) * x).imag / step


library = []
for s in (1e-3, 1e-8, 1e-20):
    _, mu_s, _, fock_s, _ = scf(1j * s, d0)
    library.append((s, abs(library_alpha(fock_s, s) - mu_s.imag / s)))
assert library[0][1] < 1e-7

# ----- two-level exceptional point -----
two_gap, coupling, two_step = 1.0, 1.0, 0.3
two_level = np.array([[0, 1j * two_step * coupling],
                      [1j * two_step * coupling, two_gap]])
c = np.linalg.eig(two_level)[1][:, 0]
self_overlap = abs(np.sum(c * c)) / np.vdot(c, c).real
critical_step = two_gap / (2 * coupling)
assert abs(self_overlap - np.sqrt(1 - (two_step / critical_step)**2)) < 1e-12

# ----- printed results -----
bohr = const.physical_constants['Bohr radius'][0]
debye = 1e-21 / const.c
print(f"grid: {n_points} points, spacing {spacing} bohr, edge {x[-1]:.1f} bohr")
print(f"charges {charges} e at {positions} bohr, softening {softening} bohr")
print(f"electrons: {2 * n_occ}")
print(f"energy without nuclear repulsion: {e0:.8f} hartree")
print(f"occupied levels: {levels[0]:.6f}, {levels[1]:.6f} hartree")
print(f"occupied-virtual gap: {gap:.6f} hartree")
print(f"lowest real singlet orbital-Hessian eigenvalue: {lowest_hessian:.6f} hartree")
print(f"cycles: field-free {cycles0}, imaginary field {cycles_c}")
print(f"imaginary step h: {tiny:.0e} a.u.")
print(f"Im E(ih): {e_c.imag:.10e} hartree")
print(f"Im mu(ih): {mu_c.imag:.10e} e bohr")
print(f"dipole, expectation value: {mu0:.10f} e bohr")
print(f"dipole, complex step: {mu_step:.10f} e bohr")
print(f"dipole converted: {mu_step * const.e * bohr / debye:.5f} debye")
print(f"alpha, coupled response: {alpha_ref:.10f} a.u.")
print(f"alpha, complex step: {alpha_step:.10f} a.u.")
print(f"alpha, complex step h={extreme:.0e}: {alpha_extreme:.10f} a.u.")
au_alpha = const.e**2 * bohr**2 / const.physical_constants['Hartree energy'][0]
print(f"alpha converted: {alpha_step * au_alpha:.5e} C^2 m^2/J")
print("absolute alpha errors (a.u.) against coupled response:")
print("step | Im mu | dipole diff | energy diff | Re E")
for s, err in table:
    print(f"{s:.0e} | " + " | ".join(f"{v:.1e}" for v in err))
print(f"real base field: {base} a.u.")
print(f"alpha at +/- base: {alpha_plus:.7f}, {alpha_minus:.7f} a.u.")
print(f"beta: base fields {beta:.4f}, truncation {beta_trunc:.4f} a.u.")
print(f"gamma: base fields {gamma:.3f}, truncation {gamma_trunc:.3f} a.u.")
print(f"alpha, stopped after {cycles_early} cycle: {alpha_early:.8f} a.u.")
print(f"alpha, uncoupled sum: {alpha_uncoupled:.8f} a.u.")
print(f"adjoint density: dipole {mu_dagger:.8f} e bohr")
print(f"adjoint density: alpha {alpha_dagger:.1e} a.u.")
print(f"conjugated exchange: alpha {alpha_kx:.8f} a.u.")
print(f"flipped-exchange response: alpha {alpha_flipped:.8f} a.u.")
print(f"conjugating inner product: alpha {alpha_vdot:.8f} a.u.")
print(f"core-level test, imaginary field: {trial} a.u.")
print(f"level shift, Hermitian solver: {abs(shift_hermitian):.1e} hartree")
print(f"level shift, general solver: {shift_general.real:.3e} "
      f"{shift_general.imag:+.3e}i hartree")
print("alpha change in one further cycle, general library eigensolver:")
for s, deviation in library:
    print(f"h={s:.0e}: {deviation:.1e} a.u.")
print(f"two-level: gap {two_gap}, coupling {coupling}, h {two_step} (model units)")
print(f"two-level: critical h {critical_step}, self-overlap {self_overlap:.6f}")
print("success")
```

Output:

```
grid: 61 points, spacing 0.4 bohr, edge 12.0 bohr
charges [3. 1.] e at [-1.5  1.5] bohr, softening 1.0 bohr
electrons: 4
energy without nuclear repulsion: -5.84699775 hartree
occupied levels: -1.112658, -0.370003 hartree
occupied-virtual gap: 0.410825 hartree
lowest real singlet orbital-Hessian eigenvalue: 0.290051 hartree
cycles: field-free 66, imaginary field 65
imaginary step h: 1e-20 a.u.
Im E(ih): 1.3622610238e-20 hartree
Im mu(ih): 3.4668461382e-19 e bohr
dipole, expectation value: -1.3622610238 e bohr
dipole, complex step: -1.3622610238 e bohr
dipole converted: -3.46252 debye
alpha, coupled response: 34.6684613816 a.u.
alpha, complex step: 34.6684613816 a.u.
alpha, complex step h=1e-100: 34.6684613816 a.u.
alpha converted: 5.71606e-40 C^2 m^2/J
absolute alpha errors (a.u.) against coupled response:
step | Im mu | dipole diff | energy diff | Re E
1e-02 | 3.9e-01 | 4.2e-01 | 2.1e-01 | 2.0e-01
1e-03 | 4.0e-03 | 4.0e-03 | 2.0e-03 | 2.0e-03
1e-04 | 4.0e-05 | 4.0e-05 | 2.0e-05 | 2.0e-05
1e-06 | 4.0e-09 | 1.0e-05 | 5.1e-03 | 4.6e-03
1e-08 | 2.5e-11 | 1.1e-03 | 3.6e+01 | 8.6e-01
real base field: 0.002 a.u.
alpha at +/- base: 35.1720017, 34.2616277 a.u.
beta: base fields 227.5935, truncation 227.0066 a.u.
gamma: base fields 24176.663, truncation 24068.589 a.u.
alpha, stopped after 1 cycle: 27.78094723 a.u.
alpha, uncoupled sum: 27.78094723 a.u.
adjoint density: dipole -1.36226102 e bohr
adjoint density: alpha -3.1e-17 a.u.
conjugated exchange: alpha 11.03010665 a.u.
flipped-exchange response: alpha 11.03010665 a.u.
conjugating inner product: alpha -34.66846138 a.u.
core-level test, imaginary field: 0.01 a.u.
level shift, Hermitian solver: 1.0e-14 hartree
level shift, general solver: 6.192e-05 -1.371e-02i hartree
alpha change in one further cycle, general library eigensolver:
h=1e-03: 5.8e-11 a.u.
h=1e-08: 6.4e-11 a.u.
h=1e-20: 6.1e-11 a.u.
two-level: gap 1.0, coupling 1.0, h 0.3 (model units)
two-level: critical h 0.5, self-overlap 0.800000
success
```
